# Numerov's origin term in the radial equation is not always zero: a program that tests the result

```python
"""
Result under test: in Numerov's method on r_n = n h, the origin value
F_0 = lim P''(r) is -2 Z a (l=0), 2 a (l=1), 0 (l>=2), where
P ~ a r^(l+1). Dropping it lowers the order of the energy error from
4 to 2 (l=0, Coulomb) and from 4 to 3 (l=1), with leading errors
  l=0: + Z a^2 h^2 / 12,     l=1: - kappa a^2 h^3 / 12.
Symbols: P = r R(r) radial function, Z nuclear charge, l angular momentum,
E energy, h step, g = P''/P, y = (1 - h^2 g/12) P, omega oscillator
frequency. Internal units are atomic; printed energies are in eV and
lengths in angstrom. The nucleus is a fixed point charge.
"""
import math
from collections import namedtuple
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.optimize import brentq
from sympy.physics.hydrogen import R_nl

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10

Case = namedtuple("Case", "l Z omega exact low high radius")
CASES = {
    "1s": Case(0, 1.0, 0.0, -0.5, -0.7, -0.3, 25.0),
    "2s": Case(0, 1.0, 0.0, -0.125, -0.2, -0.08, 60.0),
    "2p": Case(1, 1.0, 0.0, -0.125, -0.2, -0.08, 60.0),
    "3d": Case(2, 1.0, 0.0, -1.0 / 18.0, -0.08, -0.04, 90.0),
    "1s, Z=2": Case(0, 2.0, 0.0, -2.0, -2.8, -1.2, 13.0),
    "oscillator l=0": Case(0, 0.0, 1.0, 1.5, 1.0, 2.5, 8.0),
    "oscillator l=1": Case(1, 0.0, 1.0, 2.5, 2.0, 3.5, 8.0),
}


def series_factor(x, energy, case, terms):
    """P(x) / (a x^(l+1)) from the power series, up to x^terms."""
    c = [1.0]
    for k in range(1, terms + 1):
        value = -2 * case.Z * c[k - 1]
        if k >= 2:
            value -= 2 * energy * c[k - 2]
        if k >= 4:
            value += case.omega**2 * c[k - 4]
        c.append(value / (k * (k + 2 * case.l + 1)))
    return sum(ck * x**k for k, ck in enumerate(c))


def first_values(energy, h, case, start, terms, g, weight):
    """y_1 and y_2 for P_1 = 1; start is 'dropped', 'limit' or 'series'."""
    y1 = weight[0]
    s1 = series_factor(h, energy, case, terms)
    if start == "series":
        s2 = series_factor(2 * h, energy, case, terms)
        return y1, weight[1] * 2 ** (case.l + 1) * s2 / s1
    origin = 0.0  # h^2 F_0
    if start == "limit":
        origin = {0: -2 * case.Z * h, 1: 2.0}.get(case.l, 0.0) / s1
    return y1, 2 * y1 + origin / 12 + h * h * g[0]


def grid_functions(energy, h, count, case):
    r = h * np.arange(1, count + 1)
    g = (case.l * (case.l + 1) / r**2 - 2 * case.Z / r
         + case.omega**2 * r**2 - 2 * energy)
    return g, 1 - h * h * g / 12


def end_value(energy, h, count, case, start, terms):
    g, weight = grid_functions(energy, h, count, case)
    y1, y = first_values(energy, h, case, start, terms, g, weight)
    slope = y - y1
    for u in (h * h * g / weight)[1:count - 1].tolist():
        slope += u * y
        y += slope
    return y


def energy_error(name, h, start, terms=8):
    """Numerov eigenvalue minus analytic eigenvalue, in hartree."""
    case = CASES[name]
    count = int(round(case.radius / h))
    root = brentq(end_value, case.low, case.high,
                  args=(h, count, case, start, terms),
                  xtol=1e-15, rtol=1e-15)
    return root - case.exact


STEPS_A = [0.08, 0.04, 0.02]
STEPS = [s / BOHR for s in STEPS_A]


def order(name, start, terms=8):
    coarse = energy_error(name, STEPS[1], start, terms)
    fine = energy_error(name, STEPS[2], start, terms)
    return math.log2(abs(coarse / fine))


# Limits of P'' at the origin from the exact hydrogenic functions
r, Z = sp.symbols("r Z", positive=True)
amplitude2 = {}
for label, n, l in (("1s", 1, 0), ("2s", 2, 0), ("2p", 2, 1), ("3d", 3, 2)):
    P = sp.expand(r * R_nl(n, l, r, Z))
    a = sp.limit(sp.expand(P / r ** (l + 1)), r, 0)
    F0 = sp.limit(sp.expand(sp.diff(P, r, 2)), r, 0)
    expected = {0: -2 * Z * a, 1: 2 * a, 2: sp.Integer(0)}[l]
    assert sp.simplify(F0 - expected) == 0
    if l == 0:
        assert sp.simplify(a**2 - 4 * Z**3 / n**3) == 0
    amplitude2[label] = float((a**2).subs(Z, 1))
    if label == "1s":
        amplitude2["1s, Z=2"] = float((a**2).subs(Z, 2))
        P1s = P.subs(Z, 1)
        sixth = sp.integrate(sp.expand(P1s * sp.diff(P1s, r, 6)), (r, 0, sp.oo))
amplitude2["oscillator l=1"] = 8 / (3 * math.sqrt(math.pi))

# Growth constant of the faulty l=1 solution close to the origin
n = np.arange(1, 20001, dtype=float)
wronskian_sum = np.sum(1 / ((n**2 - 1 / 6) * ((n + 1) ** 2 - 1 / 6)))
growth = 6 / 5 - wronskian_sum / 6
before, now = 0.0, 1.0
for m in range(1, 4000):
    before, now = now, (2 + 12 / (6 * m * m - 1)) * now - before
growth_direct = now / (4000**2 - 1 / 6)
assert abs(growth - growth_direct) < 1e-8
kappa = 1 / growth

print(f"Hartree energy: {HARTREE:.6f} eV")
print(f"Bohr radius: {BOHR:.8f} angstrom")
print(f"Exact model energy 1s: {CASES['1s'].exact * HARTREE:.6f} eV")
print(f"Exact model energy 2p: {CASES['2p'].exact * HARTREE:.6f} eV")
print(f"Exact model energy 3d: {CASES['3d'].exact * HARTREE:.6f} eV")
print(f"Growth constant C (l=1): {growth:.6f}")
print(f"kappa = 1/C: {kappa:.6f}")

# Error made by the very first step, against the exact functions
tiny = 0.001 / BOHR
step_error = {}
for name, exact_ratio in (("1s", 2 * math.exp(-tiny)),
                          ("2p", 4 * math.exp(-tiny / 2))):
    case = CASES[name]
    g, weight = grid_functions(case.exact, tiny, 2, case)
    _, y2 = first_values(case.exact, tiny, case, "dropped", 8, g, weight)
    step_error[name] = y2 / weight[1] / exact_ratio - 1
assert abs(step_error["1s"] / (tiny / 12) - 1) < 0.01
assert abs(step_error["2p"] * 23 + 1) < 0.01
print("First-step test grid: h = 0.001 angstrom")
print(f"Relative error of P2/P1, 1s, dropped: {step_error['1s']:.4e}")
print(f"Relative error of P2/P1, 2p, dropped: {step_error['2p']:.5f}")

# Energy errors of hydrogen
print("Energy errors in eV: origin term dropped | supplied")
for name in ("1s", "2p", "3d"):
    for step_a, h in zip(STEPS_A, STEPS):
        bad = energy_error(name, h, "dropped") * HARTREE
        good = energy_error(name, h, "limit") * HARTREE
        print(f"{name}, h={step_a:.2f} angstrom: {bad:+.3e} | {good:+.3e}")

# Observed orders; the last three are controls without a Coulomb term
print("Observed orders from h = 0.04 and 0.02 angstrom:")
for name, start, terms, expected, text in (
        ("1s", "dropped", 8, 2, "dropped"),
        ("2s", "dropped", 8, 2, "dropped"),
        ("2p", "dropped", 8, 3, "dropped"),
        ("3d", "dropped", 8, 4, "zero is correct"),
        ("1s", "limit", 0, 3, "supplied, a = P1/h"),
        ("1s", "limit", 1, 4, "supplied, a = P1/[h(1-Zh)]"),
        ("1s", "limit", 8, 4, "supplied, long series"),
        ("2p", "limit", 8, 4, "supplied, long series"),
        ("1s", "series", 8, 4, "P1 and P2 from series"),
        ("2p", "series", 8, 4, "P1 and P2 from series"),
        ("oscillator l=0", "dropped", 8, 4, "zero is correct"),
        ("oscillator l=1", "dropped", 8, 3, "dropped"),
        ("oscillator l=1", "limit", 8, 4, "supplied")):
    found = order(name, start, terms)
    assert abs(found - expected) < 0.2, (name, start, terms, found)
    print(f"{name}, {text}: {found:.3f}")
print(f"Oscillator quantum: {HARTREE:.4f} eV")

# Leading coefficients: computed error / predicted error, then h -> 0
print("Computed/predicted error: at 0.02 angstrom | extrapolated to h=0")
for name in ("1s", "2s", "1s, Z=2", "2p", "oscillator l=1"):
    case = CASES[name]
    ratios = []
    for h in STEPS[1:]:
        if case.l == 0:
            predicted = case.Z * amplitude2[name] * h**2 / 12
        else:
            predicted = -kappa * amplitude2[name] * h**3 / 12
        ratios.append(energy_error(name, h, "dropped") / predicted)
    limit_ratio = 2 * ratios[1] - ratios[0]
    assert abs(limit_ratio - 1) < 0.02, (name, ratios)
    print(f"{name}: {ratios[1]:.4f} | {limit_ratio:.4f}")

# Remaining fourth-order error once the origin is treated correctly
coefficient = float(sixth) / 480
assert abs(coefficient + 1 / 96) < 1e-12
ratio4 = energy_error("1s", STEPS[2], "limit") / (coefficient * STEPS[2]**4)
assert abs(ratio4 - 1) < 0.05, ratio4
print(f"1s, supplied, computed/predicted h^4 error: {ratio4:.4f}")

# Step needed by the faulty scheme for an error of 1 meV in 1s
target = 1e-3
h_needed = math.sqrt(3 * target / HARTREE)
reached = energy_error("1s", h_needed, "dropped") * HARTREE
assert abs(reached / target - 1) < 0.05
radius = CASES["1s"].radius
print(f"Outer radius for 1s: {radius * BOHR:.3f} angstrom")
print(f"Step predicted for 1 meV, dropped: {h_needed * BOHR:.5f} angstrom")
print(f"1s error actually found there: {reached:.4e} eV")
print(f"Grid intervals there: {round(radius / h_needed)}")
print(f"Grid intervals at h=0.08 angstrom: {round(radius / STEPS[0])}")
assert abs(energy_error("1s", STEPS[0], "limit")) * HARTREE < target

print("finished without a failed check")
```

Output:

```
Hartree energy: 27.211386 eV
Bohr radius: 0.52917721 angstrom
Exact model energy 1s: -13.605693 eV
Exact model energy 2p: -3.401423 eV
Exact model energy 3d: -1.511744 eV
Growth constant C (l=1): 1.140844
kappa = 1/C: 0.876544
First-step test grid: h = 0.001 angstrom
Relative error of P2/P1, 1s, dropped: 1.5805e-04
Relative error of P2/P1, 2p, dropped: -0.04355
Energy errors in eV: origin term dropped | supplied
1s, h=0.08 angstrom: +1.749e-01 | -1.477e-04
1s, h=0.04 angstrom: +4.774e-02 | -9.249e-06
1s, h=0.02 angstrom: +1.245e-02 | -5.783e-07
2p, h=0.08 angstrom: -2.737e-04 | +2.313e-06
2p, h=0.04 angstrom: -3.498e-05 | +1.446e-07
2p, h=0.02 angstrom: -4.422e-06 | +9.037e-09
3d, h=0.08 angstrom: -4.059e-08 | -4.059e-08
3d, h=0.04 angstrom: -2.538e-09 | -2.538e-09
3d, h=0.02 angstrom: -1.587e-10 | -1.587e-10
Observed orders from h = 0.04 and 0.02 angstrom:
1s, dropped: 1.939
2s, dropped: 1.940
2p, dropped: 2.984
3d, zero is correct: 4.000
1s, supplied, a = P1/h: 2.923
1s, supplied, a = P1/[h(1-Zh)]: 3.994
1s, supplied, long series: 3.999
2p, supplied, long series: 4.000
1s, P1 and P2 from series: 3.974
2p, P1 and P2 from series: 3.999
oscillator l=0, zero is correct: 4.001
oscillator l=1, dropped: 3.025
oscillator l=1, supplied: 4.001
Oscillator quantum: 27.2114 eV
Computed/predicted error: at 0.02 angstrom | extrapolated to h=0
1s: 0.9610 | 1.0007
2s: 0.9613 | 1.0002
1s, Z=2: 0.9212 | 0.9990
2p: 0.9889 | 0.9999
oscillator l=1: 1.0177 | 0.9996
1s, supplied, computed/predicted h^4 error: 0.9999
Outer radius for 1s: 13.229 angstrom
Step predicted for 1 meV, dropped: 0.00556 angstrom
1s error actually found there: 9.8935e-04 eV
Grid intervals there: 2381
Grid intervals at h=0.08 angstrom: 165
finished without a failed check
```
